# Why an intermediate liquid makes two different solids repel: a numerical check

```python
# Result under test: nonretarded Lifshitz pressure between solids 1 and 2 across liquid m,
#   P = -A/(6 pi d^3),  A = (3 kT/2) Sum' Li3(Delta1*Delta2),
#   Delta_j = (eps_j - eps_m)/(eps_j + eps_m) at imaginary frequencies xi_n = 2 pi n kT/hbar.
# Sum' halves n = 0. P > 0 is repulsion. A < 0 follows if eps_m lies between eps_1 and eps_2
# at every xi_n. Internally energies (also hbar*xi) are in eV and lengths in nm.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

TEMPERATURE = 300.0
KT = const.k * TEMPERATURE / const.e
HBARC = const.hbar * const.c / const.e * 1e9
TO_PA = const.e * 1e27
TO_ZJ = const.e * 1e21
N_MAX = 4000
XI = 2 * np.pi * KT * np.arange(N_MAX + 1)
WEIGHT = np.ones(N_MAX + 1)
WEIGHT[0] = 0.5

# A material is ([(oscillator strength, energy in eV), ...], extra static part).
# The static part stands for dipole orientation or free carriers, too slow for n >= 1.
# The named materials have rough typical parameters.
SILICON = ([(10.7, 4.3)], 0.0)
SILICA = ([(1.1, 13.3), (1.7, 0.10)], 0.0)
AROMATIC = ([(1.6, 8.0)], 2.2)
WATER = ([(0.8, 12.5), (1.5, 0.07)], 74.7)


def epsilon(material, xi):
    oscillators, static_part = material
    value = 1.0 + static_part * (np.asarray(xi) == 0)
    for strength, energy in oscillators:
        value = value + strength / (1 + (xi / energy) ** 2)
    return value


def round_trip(solid1, liquid, solid2):
    e1, em, e2 = (epsilon(m, XI) for m in (solid1, liquid, solid2))
    return (e1 - em) / (e1 + em) * (e2 - em) / (e2 + em)


def hamaker_terms(solid1, liquid, solid2):
    r = round_trip(solid1, liquid, solid2)
    li3 = np.zeros_like(r)
    power = np.ones_like(r)
    for m in range(1, 201):
        power = power * r
        li3 += power / m**3
    return 1.5 * KT * WEIGHT * li3


def hamaker(solid1, liquid, solid2):
    return hamaker_terms(solid1, liquid, solid2).sum()


def formula_pressure(a_ev, d):
    return -a_ev / (6 * np.pi * d**3) * TO_PA


def lifshitz_pressure(d, solid1, liquid, solid2, film=0.0, retarded=True, nodes=60):
    """Pressure in Pa by quadrature; solid1 may carry a silica film (thickness in nm)."""
    s, w = np.polynomial.laguerre.laggauss(nodes)
    e1, em, e2, ef = (epsilon(m, XI)[:, None] for m in (solid1, liquid, solid2, SILICA))
    q = XI[:, None] / HBARC * (1.0 if retarded else 0.0)
    x_start = 2 * d * np.sqrt(em) * q
    x = x_start + s
    km = x / (2 * d)
    k1, k2, kf = (np.sqrt(km**2 + (e - em) * q**2) for e in (e1, e2, ef))

    def reflect(ea, ka, eb, kb, magnetic):
        if magnetic:
            return (eb * ka - ea * kb) / (eb * ka + ea * kb)
        return (ka - kb) / (ka + kb)

    total = 0.0
    for magnetic in (True, False):
        if film > 0:
            outer = reflect(em, km, ef, kf, magnetic)
            inner = reflect(ef, kf, e1, k1, magnetic) * np.exp(-2 * kf * film)
            r1 = (outer + inner) / (1 + outer * inner)
        else:
            r1 = reflect(em, km, e1, k1, magnetic)
        r = r1 * reflect(em, km, e2, k2, magnetic)
        integrand = np.exp(-x_start) * x**2 * r / (1 - r * np.exp(-x))
        total += np.sum(WEIGHT * (integrand @ w))
    return -KT / (8 * np.pi * d**3) * total * TO_PA


# Test: electrostatic boundary conditions give the round-trip factor.
s1, sm, s2, u = sp.symbols("s1 sm s2 u", positive=True)  # u = exp(-k d)
boundary = sp.Matrix([[1, -u, -1, 0], [s1, -sm * u, sm, 0],
                      [0, 1, u, -1], [0, sm, -sm * u, s2]])
determinant = boundary.det()
expected = 1 - (s1 - sm) * (s2 - sm) / ((s1 + sm) * (s2 + sm)) * u**2
assert sp.simplify(determinant / determinant.subs(u, 0) - expected) == 0


# Test: free energy of real-frequency surface modes against the Matsubara sum.
def mode_energy(solid1, liquid, solid2, u_squared):
    def fraction(material):
        strength, energy = material[0][0]
        return (np.poly1d([-1, energy**2 * (1 + strength)]), np.poly1d([-1, energy**2]))
    (n1, d1), (nm, dm), (n2, d2) = map(fraction, (solid1, liquid, solid2))
    sums = (n1 * dm + nm * d1) * (n2 * dm + nm * d2)
    differences = (n1 * dm - nm * d1) * (n2 * dm - nm * d2)

    def free_energy(polynomial):
        squares = polynomial.roots
        assert np.max(np.abs(np.imag(squares))) < 1e-6 and np.min(np.real(squares)) > 0
        freq = np.sqrt(np.real(squares))
        return np.sum(freq / 2 + KT * np.log1p(-np.exp(-freq / KT)))
    return free_energy(sums - u_squared * differences) - free_energy(sums)


HIGH, MIDDLE, LOW = ([(8.0, 5.0)], 0.0), ([(2.0, 8.0)], 0.0), ([(1.0, 9.0)], 0.0)
assert np.all(epsilon(HIGH, XI) > epsilon(MIDDLE, XI))
assert np.all(epsilon(MIDDLE, XI) > epsilon(LOW, XI))
U2 = np.exp(-1.0)  # k d = 0.5
mode_shifts = []
for trio in ((HIGH, MIDDLE, LOW), (HIGH, LOW, MIDDLE)):
    from_modes = mode_energy(*trio, U2)
    from_sum = KT * np.sum(WEIGHT * np.log1p(-U2 * round_trip(*trio)))
    assert np.isclose(from_modes, from_sum, rtol=1e-4)
    mode_shifts.append((from_modes, from_sum))
assert mode_shifts[0][0] > 0 > mode_shifts[1][0]

# Test: dilute media obey the additive displacement law.
thin = [([(1e-4 * m[0][0][0], m[0][0][1])], 0.0) for m in (HIGH, MIDDLE, LOW)]
VACUUM = ([], 0.0)


def across_vacuum(i, j):
    terms = []
    for m in (thin[i], thin[j]):
        e = epsilon(m, XI)
        terms.append((e - 1) / (e + 1))
    return 1.5 * KT * np.sum(WEIGHT * terms[0] * terms[1])


additive = across_vacuum(0, 2) + across_vacuum(1, 1) - across_vacuum(0, 1) - across_vacuum(1, 2)
dilute = hamaker(*thin)
assert np.isclose(additive, dilute, rtol=1e-2)

# Worked example: silicon and fused silica wafers.
GAP = 5.0
terms = hamaker_terms(SILICON, AROMATIC, SILICA)
a_arom = terms.sum()
a_water = hamaker(SILICON, WATER, SILICA)
p_arom = formula_pressure(a_arom, GAP)
assert a_arom < 0 < a_water
assert np.all(round_trip(SILICON, WATER, SILICA) > 0)

# Test: differentiate the wavevector integral of the free energy.
r_example = round_trip(SILICON, AROMATIC, SILICA)


def area_energy(d):
    def integrand(k):
        return k * np.sum(WEIGHT * np.log1p(-r_example * np.exp(-2 * k * d)))
    value = quad(integrand, 0, 20 / d, epsabs=0, epsrel=1e-10, limit=200)[0]
    return KT / (2 * np.pi) * value


STEP = 0.01
p_numeric = -(area_energy(GAP + STEP) - area_energy(GAP - STEP)) / (2 * STEP) * TO_PA
assert np.isclose(p_numeric, p_arom, rtol=1e-4)

# Tests: retarded theory at tiny gap, film limits, and quadrature convergence.
TINY = 0.02
p_tiny = lifshitz_pressure(TINY, SILICON, AROMATIC, SILICA)
assert np.isclose(p_tiny, formula_pressure(a_arom, TINY), rtol=5e-3)
a_oxide = hamaker(SILICA, AROMATIC, SILICA)
p_thick = lifshitz_pressure(GAP, SILICON, AROMATIC, SILICA, film=1000 * GAP, retarded=False)
assert np.isclose(p_thick, formula_pressure(a_oxide, GAP), rtol=1e-4)
p_thin = lifshitz_pressure(GAP, SILICON, AROMATIC, SILICA, film=1e-6, retarded=False)
assert np.isclose(p_thin, p_arom, rtol=1e-4)
p_ret = lifshitz_pressure(GAP, SILICON, AROMATIC, SILICA)
p_coarse = lifshitz_pressure(GAP, SILICON, AROMATIC, SILICA, nodes=30)
assert np.isclose(p_ret, p_coarse, rtol=1e-3)

# Sizes of neglected effects.
crossing = brentq(lambda x: epsilon(AROMATIC, x) - epsilon(SILICA, x), 3.0, 20.0)
OXIDE = 1.0
p_ox_nonret = lifshitz_pressure(GAP, SILICON, AROMATIC, SILICA, film=OXIDE, retarded=False)
p_ox_ret = lifshitz_pressure(GAP, SILICON, AROMATIC, SILICA, film=OXIDE)
gap_reversal = brentq(lambda d: lifshitz_pressure(d, SILICON, AROMATIC, SILICA, film=OXIDE),
                      0.5, 50.0, xtol=1e-4)
a_carriers = hamaker((SILICON[0], 1e9), AROMATIC, SILICA)
a_shifted = [hamaker(SILICON, ([(1.6, 8.0 * f)], 2.2), SILICA) for f in (0.9, 1.1)]
static_liquid = float(epsilon(AROMATIC, 0.0))
charge = np.sqrt(2 * const.epsilon_0 * static_liquid * abs(p_ret))  # C/m^2
SURFACE_TENSION = 0.04
capillary = 2 * SURFACE_TENSION / (GAP * 1e-9)
DENSITY_SILICA, DENSITY_LIQUID, THICKNESS = 2200.0, 1500.0, 0.5e-3
load = (DENSITY_SILICA - DENSITY_LIQUID) * const.g * THICKNESS
gap_float = brentq(lambda d: lifshitz_pressure(d, SILICON, AROMATIC, SILICA) - load,
                   GAP, 300.0, xtol=1e-3)

print(f"temperature {TEMPERATURE:.0f} K, kT = {KT:.5f} eV, hbar*xi_1 = {XI[1]:.4f} eV")
for name, material in (("silicon", SILICON), ("silica", SILICA),
                       ("aromatic liquid", AROMATIC), ("water", WATER)):
    parts = ", ".join(f"{s:g} at {e:g} eV" for s, e in material[0])
    print(f"{name}: strengths {parts}; extra static part {material[1]:g}")
print("Mode check at k*d = 0.5, free energy relative to infinite gap:")
for label, (modes, matsubara) in zip(("liquid between", "liquid below both"), mode_shifts):
    print(f"  {label}: modes {modes*1e3:.4f} meV, Matsubara {matsubara*1e3:.4f} meV")
for label, material in (("high", HIGH), ("middle", MIDDLE), ("low", LOW)):
    print(f"  {label} model medium: strength {material[0][0][0]:g} at {material[0][0][1]:g} eV")
print(f"dilute test: A / additive estimate = {dilute/additive:.5f}")
print("n, hbar*xi (eV), eps silicon, aromatic, silica, Delta1, Delta2, product:")
for n in (0, 1, 10, 30, 60, 120):
    ea, eb, ec = (float(epsilon(m, XI[n])) for m in (SILICON, AROMATIC, SILICA))
    da, dc = (ea - eb) / (ea + eb), (ec - eb) / (ec + eb)
    print(f"  {n:3d} {XI[n]:7.3f} {ea:7.3f} {eb:6.3f} {ec:6.3f} {da:7.4f} {dc:8.4f} {da*dc:9.5f}")
print(f"aromatic and silica curves cross at {crossing:.2f} eV")
print(f"repulsive terms of A: {terms[terms < 0].sum()*TO_ZJ:.3f} zJ")
print(f"attractive terms of A: {terms[terms > 0].sum()*TO_ZJ:.3f} zJ")
print(f"n = 0 term of A: {terms[0]*TO_ZJ:.3f} zJ")
print(f"A across aromatic liquid: {a_arom*TO_ZJ:.3f} zJ = {a_arom:.5f} eV")
print(f"A across water: {a_water*TO_ZJ:.3f} zJ")
print(f"gap: {GAP:.1f} nm")
print(f"nonretarded pressure, aromatic: {p_arom/1e3:.4f} kPa")
print(f"same from differentiated quadrature: {p_numeric/1e3:.4f} kPa")
print(f"energy per area, aromatic: {-a_arom/(12*np.pi*GAP**2)*const.e*1e18*1e6:.3f} uJ/m2")
print(f"nonretarded pressure, water: {formula_pressure(a_water, GAP)/1e3:.4f} kPa")
print(f"retarded pressure, aromatic: {p_ret/1e3:.4f} kPa, ratio {p_ret/p_arom:.3f}")
print(f"A silica/aromatic/silica: {a_oxide*TO_ZJ:.3f} zJ")
print(f"with {OXIDE:.1f} nm oxide, nonretarded: {p_ox_nonret/1e3:.4f} kPa")
print(f"with {OXIDE:.1f} nm oxide, retarded: {p_ox_ret/1e3:.4f} kPa")
print(f"with oxide, force changes sign at gap {gap_reversal:.2f} nm (retarded)")
print(f"A with metallic static silicon: {a_carriers*TO_ZJ:.3f} zJ")
print(f"A with liquid UV energy -10 %: {a_shifted[0]*TO_ZJ:.3f} zJ")
print(f"A with liquid UV energy +10 %: {a_shifted[1]*TO_ZJ:.3f} zJ")
print(f"uniform sheet charge cancelling retarded pressure: {charge*100:.4f} uC/cm2")
print(f"  as elementary charges: {charge/const.e/1e4:.2e} per cm2")
print(f"meniscus: tension {SURFACE_TENSION:.2f} N/m, suction {capillary/1e6:.1f} MPa")
print(f"densities: silica {DENSITY_SILICA:.0f}, liquid {DENSITY_LIQUID:.0f} kg/m3")
print(f"immersed weight of {THICKNESS*1e3:.1f} mm silica wafer: {load:.2f} Pa")
print(f"gap carrying that weight, bare silicon, retarded: {gap_float:.1f} nm")
print("all tests passed")
```

Printed output:

```
temperature 300 K, kT = 0.02585 eV, hbar*xi_1 = 0.1624 eV
silicon: strengths 10.7 at 4.3 eV; extra static part 0
silica: strengths 1.1 at 13.3 eV, 1.7 at 0.1 eV; extra static part 0
aromatic liquid: strengths 1.6 at 8 eV; extra static part 2.2
water: strengths 0.8 at 12.5 eV, 1.5 at 0.07 eV; extra static part 74.7
Mode check at k*d = 0.5, free energy relative to infinite gap:
  liquid between: modes 40.1017 meV, Matsubara 40.1016 meV
  liquid below both: modes -57.1222 meV, Matsubara -57.1221 meV
  high model medium: strength 8 at 5 eV
  middle model medium: strength 2 at 8 eV
  low model medium: strength 1 at 9 eV
dilute test: A / additive estimate = 1.00000
n, hbar*xi (eV), eps silicon, aromatic, silica, Delta1, Delta2, product:
    0   0.000  11.700  4.800  3.800  0.4182  -0.1163  -0.04863
    1   0.162  11.685  2.599  2.567  0.6361  -0.0062  -0.00397
   10   1.624  10.364  2.537  2.090  0.6067  -0.0965  -0.05854
   30   4.873   5.684  2.167  1.971  0.4480  -0.0475  -0.02127
   60   9.746   2.744  1.644  1.716  0.2506   0.0214   0.00535
  120  19.492   1.497  1.231  1.349  0.0975   0.0461   0.00449
aromatic and silica curves cross at 7.83 eV
repulsive terms of A: -9.251 zJ
attractive terms of A: 4.399 zJ
n = 0 term of A: -0.150 zJ
A across aromatic liquid: -4.852 zJ = -0.03028 eV
A across water: 22.682 zJ
gap: 5.0 nm
nonretarded pressure, aromatic: 2.0592 kPa
same from differentiated quadrature: 2.0592 kPa
energy per area, aromatic: 5.148 uJ/m2
nonretarded pressure, water: -9.6265 kPa
retarded pressure, aromatic: 2.5058 kPa, ratio 1.217
A silica/aromatic/silica: 3.207 zJ
with 1.0 nm oxide, nonretarded: 0.5693 kPa
with 1.0 nm oxide, retarded: 0.9742 kPa
with oxide, force changes sign at gap 2.48 nm (retarded)
A with metallic static silicon: -5.058 zJ
A with liquid UV energy -10 %: -0.166 zJ
A with liquid UV energy +10 %: -8.518 zJ
uniform sheet charge cancelling retarded pressure: 0.0462 uC/cm2
  as elementary charges: 2.88e+11 per cm2
meniscus: tension 0.04 N/m, suction 16.0 MPa
densities: silica 2200, liquid 1500 kg/m3
immersed weight of 0.5 mm silica wafer: 3.43 Pa
gap carrying that weight, bare silicon, retarded: 43.7 nm
all tests passed
```
